Delay-free BTI threshold shifts from universal relaxation fits of recovery traces

**Definitions and conventions**

In a measure-stress-measure experiment, a transistor is stressed at a high gate voltage, switched to a lower read voltage, and its threshold shift is followed while it recovers. The stress is then resumed. Let t_s be the accumulated stress time and t_r the time since the latest stress ended. The shift V(t_s,t_r) is counted as a positive magnitude in mV. Bias temperature instability (BTI) begins to recover as soon as the stress ends, so a first reading at delay t_M > 0 misses part of the shift.

The model assumed here is

V(t_s,t_r) = R(t_s) r(x) + P(t_s),  x = t_r/t_s,

r(x) = 1/(1 + B x^β),  B > 0,  0 < β < 1.

R is the part that relaxes according to r, and P is the part that stays constant within this law. Each trace has its own R and P, while B and β are shared by all traces taken under the same stress and recovery conditions. This sharing is the universality assumption; it is empirical. Since r(0) = 1, the delay-free shift is

T(t_s) = R(t_s) + P(t_s).

T is an extrapolation through a model. Likewise, P is called permanent by the model and need not consist of defects that never recover.

**Three readings by hand**

Take one trace with the readings

x = 1/16, 1, 16;  V = 13, 10, 7 mV.

Try B = 1 and β = 1/2. Then x^β = 1/4, 1, 4, so r = 0.8, 0.5, 0.2. For fixed B and β the model is a straight line of V against r, with slope R and intercept P. The means are r̄ = 0.5 and V̄ = 10 mV, and the least-squares line gives

R = [0.3·13 + 0·10 − 0.3·7]/[0.3² + 0² + 0.3²] = 1.8/0.18 = 10 mV,

P = 10 − 10·0.5 = 5 mV,  T = 15 mV.

The line passes through all three points. Now try B = 1 and β = 1/4. Then x^β = 1/2, 1, 2 and r = 2/3, 1/2, 1/3. The same calculation gives

R = [(1/6)·13 − (1/6)·7]/[2·(1/6)²] = 1/(1/18) = 18 mV,

P = 10 − 18/2 = 1 mV,  T = 19 mV.

This line also passes through all three points. Three readings cannot fix the four unknowns B, β, R and P, and a perfect fit says nothing here about which T is right.

An earlier reading at x = 1/256 separates the two candidates. The first has x^β = 1/16 and predicts 10·16/17 + 5 = 14.4 mV. The second has x^β = 1/4 and predicts 18·0.8 + 1 = 15.4 mV. The example contains the whole method: for each trial shape, solve a straight line; then choose the shape by its residuals, using readings that cover enough of the curve.

**What the relaxation law means**

The law can be written as a sum of simple exponential emissions. Set y = B^(1/β) x, so that r = F(y) = 1/(1+y^β). Extend F to complex z, with a cut along the negative real axis. A pole would need z^β = −1, hence an argument ±π/β or larger in size. This lies outside −π to π because β < 1, so F has no pole in the cut plane.

Apply Cauchy's formula at y > 0 with a contour made of a large circle and the two edges of the cut. The large circle contributes nothing in the limit because F falls as |z|^(−β). A small circle around zero contributes nothing because F is finite there. On the cut put z = −s. The upper edge is traversed inward and the lower edge outward, so

F(y) = (1/2πi) ∫₀^∞ [F₋(s) − F₊(s)]/(s+y) ds,

F₊ = 1/(1+s^β e^(iπβ)),  F₋ = F₊*.

Since F₋ − F₊ = −2i Im F₊, this becomes

F(y) = ∫₀^∞ S(s)/(s+y) ds,

S(s) = (1/π) s^β sin(πβ)/[1 + 2s^β cos(πβ) + s^(2β)].

The denominator is |1+s^β e^(iπβ)|², and sin(πβ) > 0, so S is positive. Finally, use 1/(s+y) = ∫₀^∞ e^(−k(s+y)) dk and exchange the integrals of positive functions:

r = ∫₀^∞ f(k) e^(−ky) dk,  f(k) = ∫₀^∞ S(s) e^(−ks) ds > 0.

Thus r describes a population of charged traps with a broad distribution of first-order emission rates. The rate in real time is kB^(1/β)/t_s. Within this picture, universality requires the distribution for charged traps to move to slower rates in proportion to the stress time. The existence of such a mixture does not identify the defects.

The breadth follows from the law directly. At r = 0.9, Bx^β = 1/9; at r = 0.1, Bx^β = 9. The ratio of the two values of x^β is 81, so the separation is

log₁₀(81)/β = 2 log₁₀(9)/β decades.

For β = 0.18 this is 10.6 decades. A trace of six decades, as used below, covers only part of the transition. Combining traces with different t_s widens the covered range of x.

**What a delay does**

Subtracting the reading at x_M = t_M/t_s from T gives the missed shift:

T − V = R(1 − r) = R B x_M^β/(1 + B x_M^β).

At fixed t_M, a longer stress has a smaller x_M and loses a smaller fraction of R. This changes the apparent growth exponent. Let n_R = d ln R/d ln t_s and n_P = d ln P/d ln t_s. Because dx_M/d ln t_s = −x_M,

d(Bx_M^β)/d ln t_s = −βBx_M^β,

dr/d ln t_s = −r²(−βBx_M^β) = βBx_M^β r².

Differentiating V = Rr + P and dividing by V gives

d ln V/d ln t_s = {Rr[n_R + βBx_M^β r] + n_P P}/V.

The term with β is the artificial growth of the recoverable part caused by the fixed delay. The delay also weights n_R by Rr instead of R, which shifts the exponent toward n_P; in the numerical example below, at 100 s, the β term gives 0.026 and this reweighting 0.006 of the excess over the true exponent.

**The general algorithm**

Let trace i have readings V_ij at x_ij, with j = 1,…,m. Suppose that all readings have independent errors of equal standard deviation σ. Minimize

Q = Σ_i Σ_j [V_ij − R_i r_ij − P_i]².

For fixed B and β, setting ∂Q/∂P_i = 0 gives

P_i = V̄_i − R_i r̄_i.

Substitute this into Q. The residual becomes (V_ij−V̄_i) − R_i(r_ij−r̄_i), and ∂Q/∂R_i = 0 gives

R_i = Σ_j (r_ij−r̄_i)V_ij / Σ_j (r_ij−r̄_i)².

The mean V̄_i has dropped out of the numerator because Σ_j(r_ij−r̄_i) = 0. The denominator is nonzero if a trace contains at least two different x values.

The calculation then proceeds as follows.

1. Form x_ij = t_r,j/t_s,i, and choose starting values for b = ln B and β. Searching in b keeps B positive.
2. Calculate r_ij, then R_i and P_i from the two formulas above.
3. Form the residual vector e(b,β). Find its derivative matrix K by small changes of b and β, repeating step 2 after each change.
4. Solve (KᵀK + λD)δ = −Kᵀe, with D a positive diagonal matrix and λ ≥ 0. Accept the change δ if Q falls and β stays between 0 and 1, and then lower λ; otherwise increase λ and try again. The choice D = diag(KᵀK) works well here. If λ is never lowered, some starts in the numerical example below are still far from the minimum after 300 steps.
5. When neither Q nor the parameters change appreciably, report T_i = R_i + P_i. Repeat from several starting values and keep the smallest Q, since small steps can also occur away from the minimum.

Eliminating R_i and P_i loses nothing, because the smallest Q over all parameters is the smallest over (b,β) of the smallest over (R_i,P_i).

The condition β > 0 has a definite purpose. Replacing B by 1/B and β by −β changes r into

1/(1+x^(−β)/B) = Bx^β/(1+Bx^β) = 1 − r.

With R replaced by −R and P by P+R, the predicted reading is −R(1−r)+P+R = Rr+P, as before. The data cannot distinguish these two descriptions, and the restriction selects the one with r(0) = 1.

**Uncertainty and the two limits**

Let J contain the derivatives of all predicted readings with respect to b, β, every R_i and every P_i. For a reading of trace i the nonzero entries are

∂V/∂b = −R_i Bx^β r²,

∂V/∂β = −R_i Bx^β (ln x) r²,

∂V/∂R_i = r,  ∂V/∂P_i = 1.

For small reading errors ε, linear least squares gives the parameter error δ = (JᵀJ)⁻¹Jᵀε. Since the covariance of ε is σ² times the unit matrix,

Cov(δ) = (JᵀJ)⁻¹Jᵀ(σ²I)J(JᵀJ)⁻¹ = σ²(JᵀJ)⁻¹.

Numerically, factor J = QU with orthonormal columns in Q (here a matrix) and U upper triangular. Then JᵀJ = UᵀU, and the covariance is σ²U⁻¹U⁻ᵀ, obtained without forming JᵀJ. The variance of T_i is

Var(T_i) = Var(R_i) + Var(P_i) + 2Cov(R_i,P_i).

Two limits show what the data determine. If Bx^β ≪ 1, then r ≈ 1 − Bx^β and

V ≈ T − RBx^β.

To this order, early readings determine T, β and the product RB, but not R and P separately. If Bx^β ≫ 1, then r ≈ x^(−β)/B and

V ≈ P + (R/B)x^(−β).

To this order, late readings determine P, β and R/B. With small β both limits are approached slowly. In the numerical example below, Bx^β runs only from 0.11 to 6.9. The late form fitted to noise-free readings at x = 1 to 1000 gives P = 1.0 mV instead of 2 mV, and the early form fitted at x = 10⁻⁷ to 10⁻⁴ gives T = 57.95 mV instead of 56.24 mV, both with misfits well below the noise. The limits show where the information lies; the fit itself must use the full law. Short-stress traces reach large x and long-stress traces reach small x, so a shared shape joins the two ends.

**A numerical reconstruction**

Take B = 2, β = 0.18, and amplitudes

R = 12(t_s/1 s)^0.12 mV,  P = 2(t_s/1 s)^0.25 mV.

Stress times are 1, 10, 100, 1000 and 10000 s. Each trace has 61 readings, equally spaced in log time from 1 ms to 1000 s, with σ = 0.05 mV. The 305 readings are generated by summing exponential emissions and adding noise. Before the noise is added, the emission sum agrees with r to 2.1×10⁻¹².

For t_s = 1 s, the first reading has x = 10⁻³ and Bx^β = 2·10^(−0.54) = 0.577. Hence r = 0.634 and V = 12·0.634 + 2 = 9.61 mV, against T = 14.00 mV. For t_s = 10000 s, Bx^β = 2·10^(−1.26) = 0.110, and less than 10% of R is missed.

The noisy fit gives B = 2.008 and β = 0.1806. The shifts in mV are:

t_s (s): true T; first reading; fitted T
1: 14.00; 9.61; 13.97
100: 27.18; 22.94; 27.15
10000: 56.24; 52.64; 56.22

The standard deviation of fitted T is between 0.04 and 0.06 mV. A simultaneous search over all 12 parameters gives the same T to within 10⁻⁸ mV. Over the five stress times, the mean growth exponent is 0.184 for the first readings, 0.151 for the fitted T and 0.151 for the true T. At 100 s, the exponent formula for a reading at 1 ms gives 0.1820, in agreement with a finite difference.

At 10000 s the linear standard deviations are 0.215 mV for R, 0.169 mV for P and 0.063 mV for T. The variance formula then requires a correlation of about −0.97 between R and P: their errors largely cancel in the sum. In 200 repeated noisy fits, the scatter of T is 0.060 mV, against 0.063 mV from the linear estimate.

The choice of window matters. The following values refer to 10000 s stress, with the noise and the number of readings per decade held fixed. Moving the first delay from 1 ms to 1 μs lowers the standard deviation of T from 0.063 to 0.020 mV; moving it to 1 s raises it to 0.53 mV. Equal noise at 1 μs is optimistic, since a fast reading has less time for averaging. Stopping recovery at 10 s instead of 1000 s raises the standard deviation of P from 0.17 to 0.59 mV, and that of T from 0.06 to 0.12 mV. Fitting the 10000 s trace alone gives 0.82 mV for P and 0.15 mV for T.

**When the law is wrong**

These small errors assume the correct relaxation law. A different trap population shows what happens otherwise. Give each trap a capture time τ_c and an emission time τ_e. Let log₁₀(τ_c/s) have a normal distribution with mean 4 and standard deviation 4. For a given τ_c, let log₁₀(τ_e/s) have mean 3 + 0.7[log₁₀(τ_c/s) − 4] and standard deviation 4. The shift would be 80 mV if all traps were charged. Capture acts during stress and emission during recovery, both as first-order processes. Universality is not imposed, and there is no separate constant part.

With a fresh device for each stress time and no added noise, the results in mV are:

t_s (s): end of stress; first reading; fitted T; fitted P
1: 14.13; 9.26; 19.66; −2.27
10000: 41.96; 33.46; 48.64; −12.52

The reconstruction overshoots. At 1 s its error is +5.5 mV, larger in size than the −4.9 mV error of the uncorrected reading. At 10000 s its error is +6.7 mV, against −8.5 mV for the uncorrected reading. The root-mean-square misfit is only 0.044 mV, but it is systematic. With the 0.05 mV noise of the previous example added, it raises Q/σ² by about 305·(0.044/0.05)² ≈ 236, to about 530 for 293 degrees of freedom, and neighbouring residuals become correlated; with σ known, this window exposes the wrong law. A shorter window hides it. With recovery cut at 10 s the misfit is 0.014 mV, which adds only about 205·(0.014/0.05)² ≈ 16 to Q/σ² against a chance scatter of about √(2·193) ≈ 20, yet T at 10000 s is still about 6 mV too high. A good fit inside the measured window does not validate the extrapolation outside it.

Part of the overshoot can be located. The fitted shape has B = 1.874 and β = 0.1081. At 10000 s, R = 48.64 + 12.52 = 61.16 mV. At 1 ns, x = 10⁻¹³ and Bx^β = 0.074, so the fit assigns 61.16·0.074/1.074 ≈ 4 mV to recovery before 1 ns. In the map, log₁₀(τ_e/s) over all traps has mean 3 and standard deviation 4√(1 + 0.7²) = 4.9, so only about 0.7% of the 80 mV, or 0.6 mV, belongs to traps with τ_e below 1 ns. Most of the 4 mV is therefore overshoot. It sits in the fitted power law at small x, far from any reading, but its main cause is the shared shape. The map is not universal: its half-recovery point moves from x ≈ 10^(−1.3) at 1 s to 10^(−3.3) at 10000 s, and one shape can follow this only with a smaller β. Fitting each noise-free trace with its own B and β gives β between 0.14 and 0.15 and errors in T of only 0.5 to 2.0 mV. An exactly universal set built from the shape of the 100 s trace gives errors of 0.6 to 1.8 mV.

The negative P is a warning, since a permanent part of the same polarity should be positive. A positive P is no reassurance: adding a true constant part of 20 mV at 10000 s raises the fitted P to +7.5 mV and leaves the error in T unchanged. It also depends on the window: with recovery cut at 10 s, P at 10000 s moves from −12.5 to −20.2 mV, while T moves from 48.6 to 48.1 mV. A useful check on real data is therefore to refit with windows shortened at either end and look for drifting parameters. In this case cutting the late end moves P and B (1.87 to 1.46) but hardly β (0.108 to 0.104) or T, so stability of T under that cut is insufficient. Dropping the early readings does move T: from 48.6 mV to 49.9 mV for a first delay of 10 ms and to 51.0 mV for 100 ms. Such drifts must be compared with chance. With 0.05 mV noise and a correct law of this shape, T drifts by about ±0.5 mV and ±1 mV under these two cuts, so the drifts of T are only two to three standard deviations; the drift of P, about −8 mV against ±1.3 mV, is clear.

The effect of interrupting the stress depends on the schedule. With 1000 s of recovery after each decade of stress time, the true shift at 10000 s falls from 41.96 to 41.78 mV, a relative change of 0.4%; at 10 s the change is 1.0%. With 3 such interruptions per decade the drop is 2.7%, and with 10 per decade it is 7.3%.

**Relation to a real transistor**

The parameters of the numerical reconstruction are illustrative and are not fitted to a device. To size neglected effects, take accelerated negative-bias stress on a p-channel transistor with a 2 nm silicon dioxide film, 8 MV/cm and 398 K. The field is chosen above that of normal operation to accelerate the shift. Universality and the form of r are both assumptions. In the trap map the fitted T was wrong by 5 to 7 mV, about a hundred times the statistical error of the ideal example; most of this came from the failure of universality, and 2 mV or less remained when only the form of r was wrong.

Current conversion can also bias the result. In the linear regime, let the current be proportional to mobility times overdrive. If the read overdrive is V_o and the mobility falls by a fraction m, assigning the whole current loss to threshold shift gives

V_app = V_o[1 − (1−m)(V_o−V)/V_o] = V + m(V_o−V).

For V_o = 300 mV and a mobility loss of 1% per 50 mV of shift, the fitted T at 10000 s is too large by 2.7 mV. A thermal drift that grows linearly to 0.4 mV over 1000 s changes T at 10000 s by −0.3 mV but P by +2.5 mV, so P is especially sensitive to slow instrumental errors.

At fixed gate voltage and nearly constant surface potential, the voltage across the oxide is fixed, so charge exactly at the silicon interface leaves the oxide field unchanged. It does replace mobile holes: by Gauss's law, a part T/t_ox = 56.24 mV/2 nm = 0.28 MV/cm of the oxide field, or 3.5%, now belongs to trapped charge instead of holes. For a 2 nm oxide the constant surface potential is only a rough approximation: a simple parabolic-band estimate of the quantized hole layer gives a capacitance about five times that of the oxide, so a share 1/(1+5), roughly a sixth, of the trapped charge raises the oxide field, by about 0.05 MV/cm, instead of replacing holes. The fit can still reconstruct the shift, but its growth then no longer belongs to a strictly constant hole density. The equivalent charge density is C_ox T/q = 6.1×10¹¹ cm⁻², where C_ox is the oxide capacitance per area and q the elementary charge. In a 10 μm² device this is about 61000 charges; independent counting with equal steps per charge gives a device-to-device spread of T/√N = 0.23 mV, which repeated readings of one device do not average away. Unequal steps raise it; exponentially distributed steps of the same mean give √2 times as much, 0.32 mV.

Temperature must be the same for all recovery traces. If every emission rate had a 1 eV barrier, recovery 10 K below 398 K would multiply the rates by 0.472 and B by 0.472^0.18 = 0.87. A common factor is absorbed by B; a spread of barriers need not be. In the numerical example, if only the 10000 s trace recovers 10 K cooler, the fitted T values move by up to 0.5 mV and the P of that trace by 2.4 mV. If instead all traces are 10 K cooler and the rates come from a spread of barriers with a common prefactor of 10¹³ s⁻¹, T moves by about 0.1 mV and P at 10000 s by 0.5 mV. Gate leakage and oxide breakdown lie outside the model and are not sized here, so the gate current should be monitored during stress. Further values are given in the numerical output.

Numbers as computed

```
inputs: B = 2.0, beta = 0.18, noise = 0.05 mV
R at 1 s = 12.0 mV, exponent 0.12; P at 1 s = 2.0 mV, exponent 0.25
recovery readings: 61 per trace, 0.001 to 1000 s
largest error of emission mixture = 2.1e-12
x at 90% and 10% of R: 1.06e-07, 4.26e+03
90% to 10% width = 10.60 decades
noisy fit: B = 2.008, beta = 0.1806, rms residual = 0.0475 mV
stress s | true T | first reading | fitted T | sd T | fitted R | fitted P (mV)
      1 | 14.00 | 9.61 | 13.97 | 0.04 | 11.93 | 2.04
     10 | 19.38 | 15.01 | 19.33 | 0.04 | 15.73 | 3.60
    100 | 27.18 | 22.94 | 27.15 | 0.05 | 20.81 | 6.35
   1000 | 38.74 | 34.89 | 38.73 | 0.06 | 27.46 | 11.27
  10000 | 56.24 | 52.64 | 56.22 | 0.06 | 36.15 | 20.06
true R and P at 10000 s = 36.24, 20.00 mV
two-parameter versus simultaneous fit, largest T difference = 6.7e-09 mV
mean exponents: raw 0.1843, fitted 0.1511, true 0.1509
local raw exponent at 100 s: difference 0.18202, formula 0.18202
sd beta: linear 0.0011, 200 repeats 0.0011
sd T at 10000 s: linear 0.063, repeats 0.060 mV
sd P at 10000 s: linear 0.169, repeats 0.162 mV
sd R at 10000 s: linear 0.215 mV
sd T at 10000 s, first delay 1 us / 1 ms / 1 s = 0.020 / 0.063 / 0.532 mV
recovery only to 10 s: sd T = 0.116, sd P = 0.590 mV
10000 s trace alone: sd T = 0.148, sd P = 0.817 mV
trap map, all traps charged = 80 mV
map fresh: B = 1.874, beta = 0.1081, rms misfit = 0.044 mV
  1 s: end of stress 14.13, first 9.26, fitted T 19.66, P -2.27 mV
  10000 s: end of stress 41.96, first 33.46, fitted T 48.64, P -12.52 mV
map interrupted: B = 1.884, beta = 0.1080, rms misfit = 0.043 mV
  1 s: end of stress 14.13, first 9.26, fitted T 19.73, P -2.27 mV
  10000 s: end of stress 41.78, first 33.30, fitted T 48.46, P -12.27 mV
fresh map, recovery only to 10 s: T = 48.12, P = -20.20 mV at 10000 s
mobility loss 1% per 50 mV, overdrive 300 mV: T error = 2.73 mV
thermal drift 0.4 mV over 1000 s: T error = -0.28, P error = 2.52 mV at 10000 s
oxide 2.0 nm, stress field 8.0 MV/cm: field relief = 0.281 MV/cm (3.5%)
part of R emitted before 1 ns: 4.58% at 1 s, 0.91% at 10000 s stress
recovery 10 K below 398 K, barrier 1.0 eV: rates x 0.472, B x 0.873
interface-equivalent charge at 10000 s = 6.06e+11 cm^-2
charges in 10 um2 = 60606; counting spread = 0.23 mV
```
